# Line-integral polarization and magnetization of a neutral molecule: two derivations: test program

```python
"""Line-integral polarization P and magnetization M of a neutral set of charges.

Result under test:  rho = -div P   and   j = dP/dt + curl M,  with
  P = sum e int_0^1 ds d delta(x - R - s d),       d = q - R,
  M = sum e int_0^1 ds s d x (v - V) delta(x - R - s d) + P x V.
e, q, v: charge, position, velocity of a particle; R, V: position and velocity
of the reference point.  Every delta function is replaced by a normalized
Gaussian, which leaves the identities unchanged because convolution commutes
with differentiation.  Atomic units: e, a0, t0 = hbar/Eh.
"""
import numpy as np
from scipy.constants import physical_constants

WIDTH = 0.5
STEP = 2e-3
roots, root_weights = np.polynomial.legendre.leggauss(40)
nodes, weights = 0.5 * (roots + 1), 0.5 * root_weights


def smear(r):
    """Normalized Gaussian standing for delta(r)."""
    return np.exp(-np.sum(r**2, axis=-1) / (2 * WIDTH**2)) / (2 * np.pi * WIDTH**2)**1.5


def derivative(f, r, axis):
    """Fourth-order central difference of f along one coordinate of r."""
    unit = np.eye(len(r))[axis]
    stencil = ((-2, 1 / 12), (-1, -2 / 3), (1, 2 / 3), (2, -1 / 12))
    return sum(c * f(r + n * STEP * unit) for n, c in stencil) / STEP


def divergence(field, x):
    return sum(derivative(field, x, i)[i] for i in range(3))


def curl(field, x):
    g = [derivative(field, x, i) for i in range(3)]
    return np.array([g[1][2] - g[2][1], g[2][0] - g[0][2], g[0][1] - g[1][0]])


# A system is (charges, positions at t=0, velocities, R at t=0, V).
def line_sum(x, system, time, magnetic):
    charges, positions, velocities, ref, ref_velocity = system
    origin = ref + ref_velocity * time
    total = np.zeros(x.shape)
    for e, q, v in zip(charges, positions, velocities):
        d = q + v * time - origin
        on_line = smear(x[..., None, :] - origin - nodes[:, None] * d)
        if magnetic:
            total += e * (on_line @ (weights * nodes))[..., None] * np.cross(d, v - ref_velocity)
        else:
            total += e * (on_line @ weights)[..., None] * d
    return total


def polarization(x, system, time=0.0):
    return line_sum(x, system, time, False)


def roentgen(x, system):
    return np.cross(polarization(x, system), system[4])


def magnetization(x, system):
    return line_sum(x, system, 0.0, True) + roentgen(x, system)


def charge_density(x, system):
    return sum(e * smear(x - q) for e, q in zip(system[0], system[1]))


def current_density(x, system):
    return sum(e * v * smear(x - q) for e, q, v in zip(*system[:3]))


def polarization_rate(x, system):
    return derivative(lambda t: polarization(x, system, t[0]), np.zeros(1), 0)


def residues(x, system):
    """rho + div P  and  j - dP/dt - curl M."""
    charge = charge_density(x, system) + divergence(lambda y: polarization(y, system), x)
    current = (current_density(x, system) - polarization_rate(x, system)
               - curl(lambda y: magnetization(y, system), x))
    return charge, current


charges = np.array([2.0, -1.0, -1.0])
positions = np.array([[0.0, 0.0, 0.2], [1.2, 0.3, 0.0], [-0.5, 0.9, -0.4]])
velocities = np.array([[0.1, 0.0, 0.0], [0.2, 0.5, -0.1], [0.3, -0.2, 0.4]])
R, V = np.array([0.1, 0.0, 0.0]), np.array([0.1, 0.2, 0.0])
R_other = np.array([-0.3, 0.2, 0.1])
molecule = (charges, positions, velocities, R, V)
molecule_other = (charges, positions, velocities, R_other, np.zeros(3))
ion = (np.array([3.0, -1.0, -1.0]), positions, velocities, R, V)
point = np.array([0.5, 0.4, 0.1])
points = np.vstack([point, np.random.default_rng(3).uniform(-1.2, 1.2, (7, 3))])

# Both identities, for a moving and for a fixed reference point.
worst = []
for system in (molecule, molecule_other):
    pairs = [residues(x, system) for x in points]
    worst.append((max(abs(a) for a, b in pairs), max(np.abs(b).max() for a, b in pairs)))
assert np.max(worst) < 1e-7

# Net charge leaves a charge Q at R, moving with V.
net_charge = ion[0].sum()
for x in points:
    charge_left, current_left = residues(x, ion)
    assert abs(charge_left - net_charge * smear(x - R)) < 1e-7
    assert np.allclose(current_left, net_charge * V * smear(x - R), atol=1e-7, rtol=0)
ion_charge_left, ion_current_left = residues(point, ion)

# Leaving out the Roentgen part spoils the current here, where R moves and P is not parallel to V.
rate = polarization_rate(point, molecule)
curl_internal = curl(lambda y: line_sum(y, molecule, 0.0, True), point)
curl_roentgen = curl(lambda y: roentgen(y, molecule), point)
j_point = current_density(point, molecule)
missing = j_point - rate - curl_internal
assert np.abs(missing).max() > 1e-3

# Moments: integration over space against the closed expressions.
spacing = 0.3
axis = spacing * np.arange(-17, 18)
grid = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), axis=-1).reshape(-1, 3)
dipole_grid = polarization(grid, molecule).sum(axis=0) * spacing**3
magnetic_grid = magnetization(grid, molecule).sum(axis=0) * spacing**3
dipole = charges @ (positions - R)
magnetic_internal = 0.5 * charges @ np.cross(positions - R, velocities - V)
magnetic = magnetic_internal + np.cross(dipole, V)
assert np.allclose(dipole_grid, dipole, atol=1e-7, rtol=0)
assert np.allclose(magnetic_grid, magnetic, atol=1e-7, rtol=0)


# Operator identity: electron (charge -1, mass 1, hbar 1), nucleus fixed at R = 0.
def wave(q):
    return np.exp(-0.5 * q @ q + 0.4j * q[0]) * (1 + 0.3 * q[1])


def vector_potential(q):
    return np.array([0.3 * q[1] * q[2], -0.2 * q[0], 0.4 * np.sin(q[0])])


def velocity(k, f):
    """Apply v_k = p_k + A_k to the function f."""
    return lambda q: -1j * derivative(f, q, k) + vector_potential(q)[k] * f(q)


def kinetic(f):
    return lambda q: 0.5 * sum(velocity(k, velocity(k, f))(q) for k in range(3))


def symmetrized(f, k, q):
    """(f v_k + v_k f)/2 acting on the wavefunction, evaluated at q."""
    return 0.5 * (f(q) * velocity(k, wave)(q) + velocity(k, lambda r: f(r) * wave(r))(q))


def operator_sides(x, q):
    def p_component(i):
        return lambda r: -r[i] * (smear(x - nodes[:, None] * r) @ weights)

    def p_rate(i):
        p = p_component(i)
        return 1j * (kinetic(lambda r: p(r) * wave(r))(q) - p(q) * kinetic(wave)(q))

    def m_on_wave(y):
        def entry(j, k):
            return symmetrized(
                lambda r: r[j] * (smear(y - nodes[:, None] * r) @ (weights * nodes)), k, q)
        return -np.array([entry(1, 2) - entry(2, 1), entry(2, 0) - entry(0, 2),
                          entry(0, 1) - entry(1, 0)])

    current = np.array([-symmetrized(lambda r: smear(x - r), i, q) for i in range(3)])
    return current, np.array([p_rate(i) for i in range(3)]) + curl(m_on_wave, x)


electron_at = np.array([0.7, -0.3, 0.5])
operator_j, operator_sum = operator_sides(point, electron_at)
operator_error = np.abs(operator_j - operator_sum).max()
assert np.abs(operator_j).max() > 1e-3
assert operator_error < 1e-6  # nested differences amplify rounding by 1/STEP**2


def show(label, value, unit):
    numbers = " ".join(f"{number:.6f}" for number in np.atleast_1d(value))
    print(f"{label}: {numbers} {unit}")


J_UNIT = "e/(a0^2 t0)"
show("Gaussian width", WIDTH, "a0")
for n in range(3):
    show(f"charge {n + 1}", charges[n], "e")
    show(f"  position {n + 1}", positions[n], "a0")
    show(f"  velocity {n + 1}", velocities[n], "a0/t0")
show("reference point R", R, "a0")
show("its velocity V", V, "a0/t0")
show("field point x", point, "a0")
show("P(x)", polarization(point, molecule), "e/a0^2")
show("M(x)", magnetization(point, molecule), "e/(a0 t0)")
rho_point = charge_density(point, molecule)
show("rho(x) from definition", rho_point, "e/a0^3")
show("-div P(x)", -divergence(lambda y: polarization(y, molecule), point), "e/a0^3")
show("dP/dt(x)", rate, J_UNIT)
show("curl of internal M", curl_internal, J_UNIT)
show("curl of Roentgen part P x V", curl_roentgen, J_UNIT)
show("dP/dt + curl M", rate + curl_internal + curl_roentgen, J_UNIT)
show("j(x) from definition", j_point, J_UNIT)
rho_si = rho_point * physical_constants["atomic unit of charge density"][0]
j_si = (j_point * physical_constants["atomic unit of current"][0]
        / physical_constants["Bohr radius"][0]**2)
print(f"rho(x) in SI: {rho_si:.5e} C/m^3")
print("j(x) in SI: " + " ".join(f"{c:.5e}" for c in j_si) + " A/m^2")
print(f"moving R, {len(points)} points, largest charge residue: {worst[0][0]:.1e} e/a0^3")
print(f"moving R, largest current residue: {worst[0][1]:.1e} {J_UNIT}")
show("space integral of P", dipole_grid, "e a0")
show("sum e d", dipole, "e a0")
show("space integral of M", magnetic_grid, "e a0^2/t0")
show("half sum e d x (v-V)", magnetic_internal, "e a0^2/t0")
show("mu x V", np.cross(dipole, V), "e a0^2/t0")
show("other reference point, at rest", R_other, "a0")
show("P(x) with other reference", polarization(point, molecule_other), "e/a0^2")
show("M(x) with other reference", magnetization(point, molecule_other), "e/(a0 t0)")
print(f"other reference, largest charge residue: {worst[1][0]:.1e} e/a0^3")
print(f"other reference, largest current residue: {worst[1][1]:.1e} {J_UNIT}")
show("net charge of charged variant (charge 1 raised)", net_charge, "e")
show("its rho + div P at x", ion_charge_left, "e/a0^3")
show("its j - dP/dt - curl M at x", ion_current_left, J_UNIT)
print(f"operator identity, largest |j psi|: {np.abs(operator_j).max():.6f} a.u.")
print(f"operator identity, largest difference: {operator_error:.1e} a.u.")
print("no test failed")
```

Output:

```
Gaussian width: 0.500000 a0
charge 1: 2.000000 e
  position 1: 0.000000 0.000000 0.200000 a0
  velocity 1: 0.100000 0.000000 0.000000 a0/t0
charge 2: -1.000000 e
  position 2: 1.200000 0.300000 0.000000 a0
  velocity 2: 0.200000 0.500000 -0.100000 a0/t0
charge 3: -1.000000 e
  position 3: -0.500000 0.900000 -0.400000 a0
  velocity 3: 0.300000 -0.200000 0.400000 a0/t0
reference point R: 0.100000 0.000000 0.000000 a0
its velocity V: 0.100000 0.200000 0.000000 a0/t0
field point x: 0.500000 0.400000 0.100000 a0
P(x): -0.336020 -0.243799 0.159955 e/a0^2
M(x): -0.028372 -0.010707 -0.090603 e/(a0 t0)
rho(x) from definition: 0.230121 e/a0^3
-div P(x): 0.230121 e/a0^3
dP/dt(x): -0.094204 -0.260678 0.050454 e/(a0^2 t0)
curl of internal M: 0.015931 0.067925 0.026063 e/(a0^2 t0)
curl of Roentgen part P x V: 0.077911 0.106228 -0.068316 e/(a0^2 t0)
dP/dt + curl M: -0.000362 -0.086524 0.008201 e/(a0^2 t0)
j(x) from definition: -0.000362 -0.086524 0.008201 e/(a0^2 t0)
rho(x) in SI: 2.48807e+11 C/m^3
j(x) in SI: -8.56653e+14 -2.04659e+17 1.93973e+16 A/m^2
moving R, 8 points, largest charge residue: 1.7e-11 e/a0^3
moving R, largest current residue: 9.4e-12 e/(a0^2 t0)
space integral of P: -0.700000 -1.200000 0.800000 e a0
sum e d: -0.700000 -1.200000 0.800000 e a0
space integral of M: -0.205000 -0.055000 -0.180000 e a0^2/t0
half sum e d x (v-V): -0.045000 -0.135000 -0.160000 e a0^2/t0
mu x V: -0.160000 0.080000 -0.020000 e a0^2/t0
other reference point, at rest: -0.300000 0.200000 0.100000 a0
P(x) with other reference: -0.398555 -0.164444 0.112057 e/a0^2
M(x) with other reference: -0.012938 -0.019434 -0.123195 e/(a0 t0)
other reference, largest charge residue: 1.8e-11 e/a0^3
other reference, largest current residue: 8.1e-12 e/(a0^2 t0)
net charge of charged variant (charge 1 raised): 1.000000 e
its rho + div P at x: 0.262534 e/a0^3
its j - dP/dt - curl M at x: 0.026253 0.052507 -0.000000 e/(a0^2 t0)
operator identity, largest |j psi|: 0.156228 a.u.
operator identity, largest difference: 1.3e-11 a.u.
no test failed
```
